# How a ten percent stress cut slows a film crack: a program that tests the result

```python
# Result under test: for slow crack growth v = A*K**20 in a bonded film,
# lowering the film stress by 10 percent at fixed thickness, stiffness and
# environment lowers v by the factor (1/0.9)**20, about 8.2.
# Symbols: stress = tensile film stress before cracking; thickness = film
# thickness; modulus = plane-strain modulus E/(1-nu^2); relaxation length =
# decay length of film displacement beside the crack; G = energy released per
# crack area; K = sqrt(modulus*G) = stress intensity; v = crack velocity.
# Internal units: MPa and nm, so that 1 MPa nm = 1e-3 J/m^2.
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.sparse import diags, kron
from scipy.sparse.linalg import spsolve

exponent = 20
young = 8000.0            # MPa, rough value for organosilicate glass
poisson = 0.25
stress = 60.0             # MPa
thickness = 2000.0        # nm
length_factor = 1.5       # relaxation length / thickness, model value; about
                          # 1.1 for this film on silicon, so G and K there
                          # are lower than printed; the slowdown is the same
velocity = 1000.0         # nm/s, chosen starting velocity
reduction = 0.10
modulus = young / (1 - poisson**2)
relax_length = length_factor * thickness
low_stress = (1 - reduction) * stress


def released_energy(film_stress, film_thickness):
    """Stored energy before minus after cracking, per crack area (MPa nm)."""
    dx = 50.0
    count = 1400
    foundation = modulus / (length_factor**2 * film_thickness)
    bond = film_thickness * modulus / dx
    bands = np.zeros((3, count))
    bands[0, 1:] = -bond
    bands[2, :-1] = -bond
    bands[1] = 2 * bond + foundation * dx
    bands[1, 0] = bond + foundation * dx / 2
    load = np.zeros(count)
    load[0] = film_thickness * film_stress
    u = np.append(solve_banded((1, 1), bands, load), 0.0)
    local_stress = film_stress + modulus * np.diff(u) / dx
    weights = np.full(count + 1, dx)
    weights[[0, -1]] = dx / 2
    before = film_thickness * film_stress**2 / (2 * modulus) * count * dx
    after = film_thickness * np.sum(local_stress**2) * dx / (2 * modulus)
    after += foundation * np.sum(weights * u**2) / 2
    return 2 * (before - after) / film_thickness


# Energy release from stored energies against the shear-lag formula.
for s, h in [(stress, thickness), (low_stress, thickness),
             (stress, 0.9 * thickness), (1.7 * stress, 2 * thickness)]:
    formula = s**2 * length_factor * h / modulus
    assert abs(released_energy(s, h) / formula - 1) < 1e-3

G_high = released_energy(stress, thickness)
G_low = released_energy(low_stress, thickness)
K_high = np.sqrt(modulus * G_high)       # MPa sqrt(nm)
K_low = np.sqrt(modulus * G_low)
assert abs(K_high / (stress * np.sqrt(relax_length)) - 1) < 1e-3


def line_matrices(cells, step):
    """One-dimensional stiffness and lumped weights with free ends."""
    main = np.full(cells + 1, 2.0)
    main[[0, -1]] = 1.0
    side = -np.ones(cells)
    stiffness = diags([side, main, side], [-1, 0, 1]) / step
    weight = np.full(cells + 1, step)
    weight[[0, -1]] = step / 2
    return stiffness, weight


# Two-dimensional sheet on an elastic foundation, lengths in relaxation
# lengths. One front of a symmetric finite crack advances by one grid step.
# The grid is too coarse for short cracks: at half-lengths of 0.2 and 1
# relaxation length, G comes out about 40 and 1 percent too high. The continuum
# values there are 0.452 and 0.970 of the long-crack formula.
step, nx, ny = 0.1, 80, 100
stiff_x, weight_x = line_matrices(nx, step)
stiff_y, weight_y = line_matrices(ny, step)
shear_ratio = (1 - poisson) / 2
sheet = (kron(stiff_x, diags(weight_y))
         + shear_ratio * kron(diags(weight_x), stiff_y)
         + kron(diags(weight_x), diags(weight_y))).tocsr()


def sheet_energy(last_open):
    size = (nx + 1) * (ny + 1)
    free = np.r_[np.arange(last_open + 1), np.arange(ny + 1, size)]
    load = np.zeros(size)
    load[:last_open + 1] = weight_y[:last_open + 1]
    matrix = sheet[free][:, free].tocsc()
    u = spsolve(matrix, load[free])
    return load[free] @ u


def sheet_drive(half_length):
    node = int(round(half_length / step))
    return (sheet_energy(node + 1) - sheet_energy(node)) / step


drive = {length: sheet_drive(length) for length in (0.2, 1.0, 3.0, 5.0)}
assert abs(drive[5.0] - 1) < 0.005
assert abs(drive[5.0] / drive[3.0] - 1) < 0.002
assert drive[0.2] < 0.8

# Velocity ratio: integrate the definition of the logarithmic slope between
# the two K values found from stored energies, then compare with the power.
path = solve_ivp(lambda k, v: exponent * v / k, (K_high, K_low), [velocity],
                 rtol=1e-10, atol=1e-10)
assert path.success
low_velocity = path.y[0, -1]
slowdown = velocity / low_velocity
power_result = (1 / (1 - reduction))**exponent
assert abs(slowdown / power_result - 1) < 1e-6
assert 7.5 < slowdown < 8.5

# Other rate laws, all with the same logarithmic slope at the starting K.
# The variable r is K divided by its starting value.
threshold = 0.7           # threshold G / starting G, model value
rate = brentq(lambda b: 2 * b / np.tanh(b * (1 - threshold)) - exponent,
              1.0, 15.0)
laws = {
    "exponential in K": lambda r: np.exp(exponent * (r - 1)),
    "exponential in G": lambda r: np.exp(exponent * (r**2 - 1) / 2),
    "with threshold": lambda r: np.sinh(rate * (r**2 - threshold)),
}
law_slowdown = {}
for name, law in laws.items():
    d = 1e-5
    slope = np.log(law(np.exp(d)) / law(np.exp(-d))) / (2 * d)
    assert abs(slope - exponent) < 1e-5
    law_slowdown[name] = law(1.0) / law(1 - reduction)
    assert 6 < law_slowdown[name] < slowdown

# Transport of water in series with the bond-breaking reaction.
plateau = 1e5             # nm/s, model value
series_slowdown = ((1 / low_velocity + 1 / plateau)
                   / (1 / velocity + 1 / plateau))

# Heating: thermal mismatch stress and activated reaction, rough inputs.
temperature, heating = 300.0, 10.0       # K
expansion_difference = 1e-5              # 1/K
activation = 0.5                         # eV
thermal_stress = young / (1 - poisson) * expansion_difference * heating
stress_effect = (1 - thermal_stress / stress)**exponent
boltzmann = constants.k / constants.e    # eV/K
rate_effect = np.exp(activation / boltzmann
                     * (1 / temperature - 1 / (temperature + heating)))
humidity_start, humidity_end = 40.0, 50.0
humidity_effect = humidity_end / humidity_start

# Thickness effect from stored energies at unchanged stress.
G_thin = released_energy(stress, 0.9 * thickness)
thin_slowdown = (G_high / G_thin)**(exponent / 2)
assert abs(thin_slowdown / 0.9**(-exponent / 2) - 1) < 2e-3

eight_cut = brentq(lambda c: (1 - c)**(-exponent) - 8, 0.01, 0.2)
distance = 1e6            # nm
to_J = 1e-3               # MPa nm to J/m^2
to_root_m = np.sqrt(1e-9) # MPa sqrt(nm) to MPa sqrt(m)

print(f"Young modulus: {young/1000:.1f} GPa")
print(f"Poisson ratio: {poisson:.2f} (no unit)")
print(f"plane-strain modulus: {modulus/1000:.2f} GPa")
print(f"film thickness: {thickness:.0f} nm")
print(f"relaxation length / thickness: {length_factor:.1f} (no unit)")
print(f"relaxation length: {relax_length:.0f} nm")
print(f"velocity exponent: {exponent} (no unit)")
print(f"stress before, after: {stress:.1f}, {low_stress:.1f} MPa")
print(f"G before, after: {G_high*to_J:.3f}, {G_low*to_J:.3f} J/m^2")
print(f"K before, after: {K_high*to_root_m:.4f}, "
      f"{K_low*to_root_m:.4f} MPa sqrt(m)")
print(f"K after / before: {K_low/K_high:.4f} (no unit)")
print(f"velocity before, after: {velocity:.1f}, {low_velocity:.1f} nm/s")
print(f"velocity after, converted: {low_velocity*86400/1e6:.2f} mm/day")
print(f"velocity after / before: {1/slowdown:.4f} (no unit)")
print(f"slowdown: {slowdown:.3f} times")
print(f"time to cross 1 mm before: {distance/velocity:.0f} s")
print(f"time to cross 1 mm after: {distance/low_velocity:.0f} s")
print(f"small-change estimate: {np.exp(exponent*reduction):.3f} times")
print(f"stress cut for exactly eightfold: {100*eight_cut:.2f} percent")
for length, value in drive.items():
    print(f"coarse-grid sheet G / long-crack formula, half-length "
          f"{length*relax_length:.0f} nm: {value:.4f}")
for name, value in law_slowdown.items():
    print(f"slowdown, law {name}: {value:.2f} times")
print(f"threshold G used: {threshold*G_high*to_J:.3f} J/m^2")
print(f"threshold G that stops reduced-stress crack: {G_low*to_J:.3f} J/m^2")
print(f"transport plateau used: {plateau:.0f} nm/s")
print(f"slowdown with plateau: {series_slowdown:.2f} times")
print(f"starting temperature, heating: {temperature:.0f}, {heating:.0f} K")
print(f"expansion difference: {expansion_difference*1e6:.0f} ppm/K")
print(f"activation energy: {activation:.2f} eV")
print(f"stress lost on heating: {thermal_stress:.2f} MPa")
print(f"velocity factor from that stress loss: {stress_effect:.2f}")
print(f"velocity factor from activated rate: {rate_effect:.2f}")
print(f"net heating velocity factor: {stress_effect*rate_effect:.2f}")
print(f"humidity before, after: {humidity_start:.0f}, "
      f"{humidity_end:.0f} percent")
print(f"humidity velocity factor: {humidity_effect:.2f}")
for n in (18, 22):
    print(f"slowdown if exponent is {n}: {(1-reduction)**(-n):.2f} times")
for cut in (0.09, 0.11):
    print(f"slowdown if stress cut is {100*cut:.0f} percent: "
          f"{(1-cut)**(-exponent):.2f} times")
print(f"slowdown from 10 percent thinner film alone: {thin_slowdown:.2f} times")
print(f"stress / plane-strain modulus: {100*stress/modulus:.2f} percent")
print("done: every assertion held")
```

Running it gives:

```
Young modulus: 8.0 GPa
Poisson ratio: 0.25 (no unit)
plane-strain modulus: 8.53 GPa
film thickness: 2000 nm
relaxation length / thickness: 1.5 (no unit)
relaxation length: 3000 nm
velocity exponent: 20 (no unit)
stress before, after: 60.0, 54.0 MPa
G before, after: 1.266, 1.025 J/m^2
K before, after: 0.1039, 0.0935 MPa sqrt(m)
K after / before: 0.9000 (no unit)
velocity before, after: 1000.0, 121.6 nm/s
velocity after, converted: 10.50 mm/day
velocity after / before: 0.1216 (no unit)
slowdown: 8.225 times
time to cross 1 mm before: 1000 s
time to cross 1 mm after: 8225 s
small-change estimate: 7.389 times
stress cut for exactly eightfold: 9.87 percent
coarse-grid sheet G / long-crack formula, half-length 600 nm: 0.6354
coarse-grid sheet G / long-crack formula, half-length 3000 nm: 0.9790
coarse-grid sheet G / long-crack formula, half-length 9000 nm: 0.9987
coarse-grid sheet G / long-crack formula, half-length 15000 nm: 0.9988
slowdown, law exponential in K: 7.39 times
slowdown, law exponential in G: 6.69 times
slowdown, law with threshold: 7.44 times
threshold G used: 0.886 J/m^2
threshold G that stops reduced-stress crack: 1.025 J/m^2
transport plateau used: 100000 nm/s
slowdown with plateau: 8.15 times
starting temperature, heating: 300, 10 K
expansion difference: 10 ppm/K
activation energy: 0.50 eV
stress lost on heating: 1.07 MPa
velocity factor from that stress loss: 0.70
velocity factor from activated rate: 1.87
net heating velocity factor: 1.30
humidity before, after: 40, 50 percent
humidity velocity factor: 1.25
slowdown if exponent is 18: 6.66 times
slowdown if exponent is 22: 10.15 times
slowdown if stress cut is 9 percent: 6.59 times
slowdown if stress cut is 11 percent: 10.28 times
slowdown from 10 percent thinner film alone: 2.87 times
stress / plane-strain modulus: 0.70 percent
done: every assertion held
```
